# Why a leaky mode grows outward without creating energy: a numerical check

```python
"""
Result under test: the outward growth of a leaky mode creates no energy.
A lossless slab guide (oxide / silicon core / buried oxide / silicon substrate)
has a TE leaky mode E(x) exp(i beta z - i omega t), beta = beta_r + i beta_i.
In the substrate, at depth X, E ~ exp(i q X), with q_r > 0 and q_i < 0.
Claim: |E(X, z)| = |E(0, z - X beta_r/q_r)|, so the deeper field left the guide
further upstream, where the guided amplitude was larger.
Independent road: a field launched at z = 0 is expanded in the real, bounded
modes of a large closed box; none of those modes grows outward.
Lengths are in micrometres, wave numbers in 1/um. x = 0 is the top of the core
and x increases towards the substrate. Power flux is Im(E* grad E), up to a
constant factor that cancels in every ratio.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

mp.mp.dps = 40
WAVELENGTH = 1.55
N_SI, N_OX = 3.48, 1.444          # rough typical indices
CORE, BOX = 0.200, 0.200          # core and buried-oxide thickness
K0 = 2 * np.pi / WAVELENGTH


def closed_beta(n_si=N_SI):
    """Guided mode of the core between two infinitely thick oxides."""
    def mismatch(b):
        g = np.sqrt(b**2 - (N_OX * K0)**2)
        q = np.sqrt((n_si * K0)**2 - b**2)
        e = np.cos(q * CORE) + g / q * np.sin(q * CORE)
        de = -q * np.sin(q * CORE) + g * np.cos(q * CORE)
        return de + g * e
    return brentq(mismatch, 1.5 * K0, (n_si - 0.01) * K0, xtol=1e-13)


def leaky_beta(box=BOX, n_si=N_SI):
    """Complex root with an outgoing wave in the substrate."""
    def mismatch(b):
        g = mp.sqrt(b**2 - (N_OX * K0)**2)
        q = mp.sqrt((n_si * K0)**2 - b**2)
        e = mp.cos(q * CORE) + g / q * mp.sin(q * CORE)
        de = -q * mp.sin(q * CORE) + g * mp.cos(q * CORE)
        e_sub = e * mp.cosh(g * box) + de / g * mp.sinh(g * box)
        de_sub = e * g * mp.sinh(g * box) + de * mp.cosh(g * box)
        return de_sub - 1j * q * e_sub
    b0 = mp.mpf(closed_beta(n_si))
    return complex(mp.findroot(mismatch, (b0, b0 + mp.mpc(0, 0.01))))


beta0 = closed_beta()
beta = leaky_beta()
q_sub = np.sqrt((N_SI * K0)**2 - beta**2)
gam = np.sqrt(beta**2 - (N_OX * K0)**2)
slope = q_sub.real / beta.real            # depth gained per length along z
leak = 2 * beta.imag                      # power decay rate of the guide
growth = -q_sub.imag                      # amplitude growth rate with depth
assert beta.imag > 0 and q_sub.real > 0 and q_sub.imag < 0


def profile(x):
    """Leaky-mode field at one point x, equal to 1 at the top of the core."""
    if x < 0:
        return np.exp(gam * x)
    s = min(x, CORE)
    e = np.cos(q_sub * s) + gam / q_sub * np.sin(q_sub * s)
    de = -q_sub * np.sin(q_sub * s) + gam * np.cos(q_sub * s)
    if x <= CORE:
        return e
    s = min(x - CORE, BOX)
    e_box = e * np.cosh(gam * s) + de / gam * np.sinh(gam * s)
    if x <= CORE + BOX:
        return e_box
    return e_box * np.exp(1j * q_sub * (x - CORE - BOX))


X_SUB = CORE + BOX

# Power balance of strips of different depth: quadrature against the root.
balance = {}
for depth in (1.0, 5.0, 20.0):
    edges = [-3.0, 0.0, CORE, X_SUB, X_SUB + depth]
    power = beta.real * sum(
        quad(lambda x: abs(profile(x))**2, a, b, epsabs=1e-12, limit=200)[0]
        for a, b in zip(edges[:-1], edges[1:]))
    x_end, step = X_SUB + depth, 1e-4
    slope_e = (profile(x_end + step) - profile(x_end - step)) / (2 * step)
    outflow = (np.conj(profile(x_end)) * slope_e).imag
    balance[depth] = outflow / power
    assert abs(balance[depth] / leak - 1) < 1e-5

# Ray relation for the leaky field, and zero divergence of its flux.
X_TEST = 15.0
upstream = X_TEST / slope
field_ratio = abs(profile(X_SUB + X_TEST) / profile(X_SUB))
guide_ratio = abs(np.exp(1j * beta * (-upstream)))
assert abs(field_ratio / guide_ratio - 1) < 1e-9

# Box modes: finite differences, hard walls far from the guide.
H, TOP, DEEP = 0.010, 1.5, 60.0
n_top, n_core, n_box, n_deep = (round(t / H) for t in (TOP, CORE, BOX, DEEP))
count = n_top + n_core + n_box + n_deep
x_grid = -TOP + (np.arange(count) + 0.5) * H
index = np.full(count, N_OX)
index[n_top:n_top + n_core] = N_SI
first_sub = n_top + n_core + n_box
index[first_sub:] = N_SI
depth_grid = x_grid - X_SUB
eigenvalues, modes = eigh_tridiagonal(
    -2 / H**2 + (K0 * index)**2, np.full(count - 1, 1 / H**2),
    select='v', select_range=(0.0, (N_SI * K0)**2 + 1.0))
beta_box = np.sqrt(eigenvalues)
overlaps = modes.T @ modes
assert np.max(np.abs(overlaps - np.eye(len(beta_box)))) < 1e-8

# Launch: real guided mode of the same core on infinitely thick oxide.
g0 = np.sqrt(beta0**2 - (N_OX * K0)**2)
q0 = np.sqrt((N_SI * K0)**2 - beta0**2)
end_value = np.cos(q0 * CORE) + g0 / q0 * np.sin(q0 * CORE)
launch = np.where(
    x_grid < 0, np.exp(g0 * np.minimum(x_grid, 0)),
    np.where(x_grid < CORE,
             np.cos(q0 * x_grid) + g0 / q0 * np.sin(q0 * x_grid),
             end_value * np.exp(-g0 * np.maximum(x_grid - CORE, 0))))
launch = launch / np.linalg.norm(launch)
coef = modes.T @ launch
total_power = np.sum(beta_box * coef**2)


def field_and_flux(c, z):
    wave = c * np.exp(1j * beta_box * z)
    e = modes @ wave
    return e, (np.conj(e) * (modes @ (1j * beta_box * wave))).imag


Z_END, Z_SCREEN = 40.0, 20.0
guide_power = {}
for z in (10.0, 20.0, 40.0):
    flux = field_and_flux(coef, z)[1]
    guide_power[z] = flux[:first_sub].sum() / total_power
    # a few per cent of the launched power misses or reshapes the leaky mode
    assert abs(guide_power[z] - np.exp(-leak * z)) < 0.04
leak_box = np.log(guide_power[10.0] / guide_power[40.0]) / 30.0
assert abs(leak_box / leak - 1) < 0.03

# Field against depth at the end; ripples come from diffraction at the start.
e_end, flux_end = field_and_flux(coef, Z_END)
fit = (depth_grid > 3) & (depth_grid < 18)
growth_box = np.polyfit(depth_grid[fit], np.log(np.abs(e_end[fit])), 1)[0]
assert abs(growth_box / growth - 1) < 0.08
centre = n_top + n_core // 2
table = []
for depth in (5.0, 10.0, 15.0, 20.0, 25.0, 30.0, 35.0, 40.0):
    near = np.abs(depth_grid - depth) < 1.0
    box_amp = np.sqrt(np.mean(np.abs(e_end[near])**2)) / abs(e_end[centre])
    ideal = abs(profile(X_SUB + depth) / profile(CORE / 2))
    table.append((depth, box_amp, ideal))
    if depth <= 15:
        assert abs(box_amp / ideal - 1) < 0.10
front = slope * Z_END
assert table[-1][1] < 0.2 * table[-1][2]      # no growth beyond the front

# Power that crossed the interface, and where the deep power came from.
z_line = np.linspace(0, Z_END, 4001)
phases = np.exp(1j * np.outer(z_line, beta_box)) * coef
above, below = phases @ modes[first_sub - 1], phases @ modes[first_sub]
crossing = (np.conj(above) * below).imag / H**2
emitted = cumulative_trapezoid(crossing, z_line, initial=0) / total_power
start_sub = field_and_flux(coef, 0.0)[1][first_sub:].sum() / total_power
end_sub = flux_end[first_sub:].sum() / total_power
assert abs(end_sub - start_sub - emitted[-1]) < 1e-3
deep_power = flux_end[depth_grid > X_TEST].sum() / total_power
emitted_upstream = np.interp(Z_END - upstream, z_line, emitted)
assert abs(deep_power / emitted_upstream - 1) < 0.05

# Black screen across the substrate only, at Z_SCREEN.
e_mid = field_and_flux(coef, Z_SCREEN)[0]
e_cut = np.where(depth_grid > 0, 0, e_mid)
e_after = field_and_flux(modes.T @ e_cut, Z_END - Z_SCREEN)[0]


def band_ratio(a, b):
    band = (depth_grid > a) & (depth_grid < b)
    return np.sum(np.abs(e_after[band])**2) / np.sum(np.abs(e_end[band])**2)


shallow, deep = band_ratio(3, 10), band_ratio(20, 28)
assert abs(shallow - 1) < 0.10 and deep < 0.05

# Sizes of neglected effects; the material coefficients are rough.
DB = 10 / np.log(10)
thin_change = 2 * leaky_beta(BOX - 0.005).imag / leak - 1
hot_change = 2 * leaky_beta(BOX, N_SI + 1.8e-4 * 50).imag / leak - 1
carrier_abs = 1.5e-17 * 1e15                       # 1/cm
tpa_abs = 0.7e-9 * 0.010 / (10e-4 * CORE * 1e-4)   # 1/cm, 10 mW, 10 um wide
critical_abs = leak * beta.real / (N_SI * K0) * 1e4
path = X_TEST * np.hypot(1, 1 / slope)
rayleigh = N_SI * K0 * 5.0**2 / 2
side_spread = 1 / np.sqrt(1 + (path / rayleigh)**2)   # set by distance along z, not by depth
reflection = ((beta0 - beta.real) / (beta0 + beta.real))**2   # profile mismatch reflects far more
photon_ev = const.h * const.c / (WAVELENGTH * 1e-6) / const.e

print(f"wavelength {WAVELENGTH*1e3:.0f} nm, photon energy {photon_ev:.3f} eV")
print(f"indices: silicon {N_SI}, oxide {N_OX}")
print(f"core {CORE*1e3:.0f} nm, buried oxide {BOX*1e3:.0f} nm")
print(f"vacuum wave number k0 = {K0:.4f} 1/um")
print(f"mode index on infinitely thick oxide = {beta0/K0:.4f}")
print(f"leaky mode index = {beta.real/K0:.4f} + {beta.imag/K0:.5f} i")
print(f"beta_r = {beta.real:.4f} 1/um, beta_i = {beta.imag:.5f} 1/um")
print(f"q_r = {q_sub.real:.4f} 1/um, q_i = {q_sub.imag:.5f} 1/um")
print(f"q_r q_i = {q_sub.real*q_sub.imag:.5f} 1/um^2")
print(f"beta_r beta_i = {beta.real*beta.imag:.5f} 1/um^2")
print(f"power decay rate 2 beta_i = {leak:.5f} 1/um = {leak*DB:.4f} dB/um")
print(f"power decay length = {1/leak:.2f} um")
print(f"ray slope q_r/beta_r = {slope:.4f}")
print(f"ray angle below the guide = {np.degrees(np.arctan(slope)):.2f} deg")
for depth, value in balance.items():
    print(f"outflow/power, strip to depth {depth:.0f} um = {value:.5f} 1/um")
print(f"depth {X_TEST:.0f} um: emitted {upstream:.2f} um upstream")
print(f"  field there / field at interface = {field_ratio:.4f}")
print(f"  guide amplitude upstream / here = {guide_ratio:.4f}")
print(f"box: {len(beta_box)} propagating modes, step {H*1e3:.0f} nm, "
      f"substrate {DEEP:.0f} um")
for z, value in guide_power.items():
    print(f"z = {z:.0f} um: guide power {value:.4f}, "
          f"exp(-2 beta_i z) {np.exp(-leak*z):.4f}")
print(f"decay rate from box modes = {leak_box:.5f} 1/um")
print(f"growth with depth: box {growth_box:.5f}, leaky {growth:.5f} 1/um")
print(f"front expected at z = {Z_END:.0f} um: depth {front:.2f} um")
print("field / core-centre field at z = 40 um (box modes, leaky mode):")
for depth, box_amp, ideal in table:
    print(f"  depth {depth:.0f} um: {box_amp:.4f}, {ideal:.4f}")
print("powers as fractions of the launched power:")
print(f"  in substrate at z = 0: {start_sub:.4f}, at 40 um: {end_sub:.4f}")
print(f"  crossed the interface from 0 to 40 um: {emitted[-1]:.4f}")
print(f"  below depth {X_TEST:.0f} um at z = 40 um: {deep_power:.4f}")
print(f"  crossed before z = {Z_END-upstream:.2f} um: {emitted_upstream:.4f}")
print(f"screen at z = {Z_SCREEN:.0f} um, shadow edge at z = 40 um: "
      f"depth {slope*(Z_END-Z_SCREEN):.2f} um")
print(f"  intensity kept, depth 3-10 um: {shallow:.4f}")
print(f"  intensity kept, depth 20-28 um: {deep:.4f}")
for box in (1.0, 2.0):
    print(f"TE leakage with {box*1e3:.0f} nm oxide = "
          f"{2*leaky_beta(box).imag*DB*1e4:.3e} dB/cm")
print(f"oxide 5 nm thinner: leakage changes by {100*thin_change:.1f} %")
print(f"50 K hotter (1.8e-4 per K): leakage changes {100*hot_change:.2f} %")
print(f"carrier absorption at 1e15 cm^-3 = {carrier_abs:.3f} 1/cm")
print(f"two-photon absorption, 10 mW in 10 um width = {tpa_abs:.1e} 1/cm")
print(f"substrate absorption that cancels growth at fixed beta = {critical_abs:.0f} 1/cm")
print(f"roughness loss 2 dB/cm / leakage = {2/(leak*DB*1e4):.1e}")
print(f"10 um wide Gaussian: sideways factor over the ray path to 15 um depth {side_spread:.3f}")
print(f"launch reflection from the step in beta_r alone = {reflection:.1e}")
print(f"return from back of 700 um wafer after {2*700/slope:.0f} um")
print("every check passed")
```

It prints:

```
wavelength 1550 nm, photon energy 0.800 eV
indices: silicon 3.48, oxide 1.444
core 200 nm, buried oxide 200 nm
vacuum wave number k0 = 4.0537 1/um
mode index on infinitely thick oxide = 2.7801
leaky mode index = 2.7815 + 0.00957 i
beta_r = 11.2753 1/um, beta_i = 0.03878 1/um
q_r = 8.4777 1/um, q_i = -0.05157 1/um
q_r q_i = -0.43722 1/um^2
beta_r beta_i = 0.43722 1/um^2
power decay rate 2 beta_i = 0.07755 1/um = 0.3368 dB/um
power decay length = 12.89 um
ray slope q_r/beta_r = 0.7519
ray angle below the guide = 36.94 deg
outflow/power, strip to depth 1 um = 0.07755 1/um
outflow/power, strip to depth 5 um = 0.07755 1/um
outflow/power, strip to depth 20 um = 0.07755 1/um
depth 15 um: emitted 19.95 um upstream
  field there / field at interface = 2.1675
  guide amplitude upstream / here = 2.1675
box: 273 propagating modes, step 10 nm, substrate 60 um
z = 10 um: guide power 0.4691, exp(-2 beta_i z) 0.4605
z = 20 um: guide power 0.2163, exp(-2 beta_i z) 0.2120
z = 40 um: guide power 0.0460, exp(-2 beta_i z) 0.0450
decay rate from box modes = 0.07741 1/um
growth with depth: box 0.05223, leaky 0.05157 1/um
front expected at z = 40 um: depth 30.08 um
field / core-centre field at z = 40 um (box modes, leaky mode):
  depth 5 um: 0.1879, 0.1879
  depth 10 um: 0.2424, 0.2431
  depth 15 um: 0.3243, 0.3147
  depth 20 um: 0.4251, 0.4072
  depth 25 um: 0.6436, 0.5270
  depth 30 um: 0.3081, 0.6821
  depth 35 um: 0.1065, 0.8827
  depth 40 um: 0.0534, 1.1423
powers as fractions of the launched power:
  in substrate at z = 0: 0.0040, at 40 um: 0.9540
  crossed the interface from 0 to 40 um: 0.9500
  below depth 15 um at z = 40 um: 0.7816
  crossed before z = 20.05 um: 0.7806
screen at z = 20 um, shadow edge at z = 40 um: depth 15.04 um
  intensity kept, depth 3-10 um: 0.9847
  intensity kept, depth 20-28 um: 0.0021
TE leakage with 1000 nm oxide = 6.819e-04 dB/cm
TE leakage with 2000 nm oxide = 2.945e-12 dB/cm
oxide 5 nm thinner: leakage changes by 10.2 %
50 K hotter (1.8e-4 per K): leakage changes -1.67 %
carrier absorption at 1e15 cm^-3 = 0.015 1/cm
two-photon absorption, 10 mW in 10 um width = 3.5e-04 1/cm
substrate absorption that cancels growth at fixed beta = 620 1/cm
roughness loss 2 dB/cm / leakage = 5.9e-04
10 um wide Gaussian: sideways factor over the ray path to 15 um depth 0.990
launch reflection from the step in beta_r alone = 6.6e-08
return from back of 700 um wafer after 1862 um
every check passed
```
